**Sixty-degree rotation of graphene and monolayer MoS2**

The program asserts that a 60° rotation restores graphene up to a translation but turns 1H-MoS2 into its inverted crystal, which is also its zigzag mirror image. Here `a` is the lattice constant, `d = a/√3` the in-plane bond length, `h` the height of S above the Mo plane, and `T` the mean of sin 3φ over the bond directions. A search over whole-degree angles finds six rotations and six mirror lines for graphene, but three of each for MoS2. A scan of translations gives a smallest worst-atom mismatch of zero for graphene and 0.0918 nm, equal to `d/2`, for MoS2. An explicit mirror twin has `T = +1` in one grain and `T = −1` in the other, with four Mo neighbours for each seam S and six S neighbours for each seam Mo. The output lists the seam distances for four rigid openings; these are geometry, not relaxed structures or energies. It also shows that a 0.5° angular error builds up a mismatch of one lattice-row spacing over 31.6 nm, and that a single 48 meV oscillator of S against Mo has an rms vibration of 3.0% of `d` at 300 K and 5.0% at 1000 K. Acoustic and other modes are left out, so the full thermal motion of an atom is larger.

## Numerical check

```python
"""
Result under test: a 60 degree rotation maps graphene onto itself (up to a
translation), but turns monolayer 1H-MoS2 into its inverted crystal, which is
also its mirror image in a zigzag line. A mirror twin boundary is then possible.
Symbols: a lattice constant, d = a/sqrt(3) in-plane bond, tau second site of the
honeycomb, h height of S above the Mo plane, T mean of sin(3 phi) over bonds.
Lengths are in nm. Material dimensions are rough typical values.
"""
import numpy as np
from scipy import constants as const

TOL = 1e-6


def rotation(deg):
    c, s = np.cos(np.radians(deg)), np.sin(np.radians(deg))
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


def line_mirror(deg):
    """Reflection in a vertical plane that contains the in-plane line at deg."""
    c, s = np.cos(np.radians(2 * deg)), np.sin(np.radians(2 * deg))
    return np.array([[c, s, 0], [s, -c, 0], [0, 0, 1.0]])


def lattice(a):
    return a * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])


def shortest(delta, A):
    """Length of delta reduced by the best in-plane lattice vector."""
    delta = np.asarray(delta, float)
    frac = delta[..., :2] @ np.linalg.inv(A)
    frac = frac - np.round(frac)
    best = np.full(delta.shape[:-1], np.inf)
    for i in (-1, 0, 1):
        for j in (-1, 0, 1):
            xy = (frac + np.array([i, j])) @ A
            best = np.minimum(best, np.sqrt((xy**2).sum(-1) + delta[..., 2]**2))
    return best


def transform(basis, op):
    return [(name, op @ r) for name, r in basis]


def keeps_lattice(op, A):
    coeff = (A @ op[:2, :2].T) @ np.linalg.inv(A)
    return np.allclose(coeff, np.round(coeff), atol=TOL)


def matching_shift(moved, target, A):
    """Shortest in-plane shift making moved equal target; None if none exists."""
    found = []
    for name, r in target:
        t = r - moved[0][1]
        if name != moved[0][0] or abs(t[2]) > TOL:
            continue
        if all(any(n1 == n2 and shortest(r1 + t - r2, A) < TOL
                   for n2, r2 in target) for n1, r1 in moved):
            found.append(float(shortest(t, A)))
    return min(found) if found else None


def is_symmetry(basis, op, A):
    return (keeps_lattice(op, A)
            and matching_shift(transform(basis, op), basis, A) is not None)


def best_worst_mismatch(moved, target, A, n=120):
    """Scan shifts; minimise the largest distance to a same-element site."""
    f = np.arange(n) / n
    shifts = np.stack(np.meshgrid(f, f, indexing="ij"), -1).reshape(-1, 2) @ A
    shifts = np.column_stack([shifts, np.zeros(len(shifts))])
    worst = np.zeros(len(shifts))
    for n1, r1 in moved:
        near = np.min([shortest(r1 + shifts - r2, A)
                       for n2, r2 in target if n2 == n1], axis=0)
        worst = np.maximum(worst, near)
    return worst.min()


def patch(basis, A, origin, n=14):
    names, xyz = [], []
    for i in range(-n, n + 1):
        for j in range(-n, n + 1):
            cell = np.append(np.array([i, j]) @ A, 0.0)
            for name, r in basis:
                names.append(name)
                xyz.append(r + cell - origin)
    return np.array(names), np.array(xyz)


a_g, a_m, h = 0.246, 0.318, 0.156
A_g, A_m = lattice(a_g), lattice(a_m)
tau_g = np.append(A_g.sum(0) / 3, 0)
tau_m = np.append(A_m.sum(0) / 3, 0)
d_g, d_m = np.linalg.norm(tau_g), np.linalg.norm(tau_m)
up = np.array([0, 0, h])
graphene = [("C", np.zeros(3)), ("C", tau_g)]
mos2 = [("Mo", np.zeros(3)), ("S", tau_m + up), ("S", tau_m - up)]
bond = np.hypot(d_m, h)
print(f"graphene lattice constant {a_g:.3f} nm, bond {d_g:.3f} nm")
print(f"MoS2 lattice constant {a_m:.3f} nm, S height {h:.3f} nm")
print(f"MoS2 in-plane bond d {d_m:.4f} nm, full Mo-S bond {bond:.4f} nm")

# Exhaustive search over whole-degree rotations and mirror lines.
rot_g = [q for q in range(360) if is_symmetry(graphene, rotation(q), A_g)]
rot_m = [q for q in range(360) if is_symmetry(mos2, rotation(q), A_m)]
mir_g = [q for q in range(180) if is_symmetry(graphene, line_mirror(q), A_g)]
mir_m = [q for q in range(180) if is_symmetry(mos2, line_mirror(q), A_m)]
assert rot_g == list(range(0, 360, 60)) and rot_m == [0, 120, 240]
assert mir_g == list(range(0, 180, 30)) and mir_m == [30, 90, 150]
print("graphene rotations (deg):", rot_g)
print("MoS2 rotations (deg):", rot_m)
print("graphene mirror lines (deg from zigzag a1):", mir_g)
print("MoS2 mirror lines (deg from zigzag a1):", mir_m)

R60 = rotation(60)
assert keeps_lattice(R60, A_m)
coeff = np.rint((A_m @ R60[:2, :2].T) @ np.linalg.inv(A_m)).astype(int)
assert coeff.tolist() == [[0, 1], [-1, 1]]
print("rotated a1, a2 in units of (a1, a2):", coeff.tolist())
assert shortest(R60 @ tau_m + tau_m, A_m) < TOL

# Rotation centre only changes the leftover translation of graphene.
centred = [("C", tau_g), ("C", 2 * tau_g)]
assert all(min(shortest(R60 @ r - s, A_g) for _, s in centred) < TOL
           for _, r in centred)
shift_atom = matching_shift(transform(graphene, R60), graphene, A_g)
assert abs(shift_atom - d_g) < TOL
print(f"graphene shift left after rotation about an atom {shift_atom:.3f} nm")

# The rotated MoS2 crystal is the inverted one and the zigzag mirror image.
turned = transform(mos2, R60)
for op in (-np.eye(3), rotation(180), line_mirror(0), line_mirror(60)):
    assert matching_shift(turned, transform(mos2, op), A_m) is not None
assert matching_shift(turned, mos2, A_m) is None
assert is_symmetry(mos2, np.diag([1.0, 1.0, -1.0]), A_m)

miss_g = best_worst_mismatch(transform(graphene, R60), graphene, A_g)
miss_m = best_worst_mismatch(turned, mos2, A_m)
assert miss_g < TOL and abs(miss_m - d_m / 2) < TOL
print(f"best worst-atom mismatch after 60 deg: graphene {abs(miss_g):.4f} nm")
print(f"best worst-atom mismatch after 60 deg: MoS2 {miss_m:.4f} nm")
s_miss = shortest(turned[1][1] - mos2[1][1], A_m)
t_s = mos2[1][1] - turned[1][1]
mo_miss = shortest(t_s, A_m)
assert abs(s_miss - d_m) < TOL and abs(mo_miss - d_m) < TOL
print(f"with Mo sites matched, S sites miss by {s_miss:.4f} nm")
print(f"with S sites matched, Mo sites miss by {mo_miss:.4f} nm")


def reflected_species_match(basis, A, tau, d):
    """Reflect the lower half in a zigzag line bisecting the crossing bonds.
    Return the fraction of reflected atoms that land on the right element."""
    names, xyz = patch(basis, A, tau)
    pick = (xyz[:, 1] < d / 2) & (xyz[:, 1] > -0.9) & (abs(xyz[:, 0]) < 0.6)
    image = xyz[pick] * np.array([1, -1, 1]) + np.array([0, d, 0])
    right = []
    for name, r in zip(names[pick], image):
        dist = np.hypot(*(xyz[:, :2] - r[:2]).T)
        k = dist.argmin()
        assert dist[k] < TOL
        right.append(names[k] == name)
    return np.mean(right)


frac_g = reflected_species_match(graphene, A_g, tau_g, d_g)
frac_m = reflected_species_match(mos2, A_m, tau_m, d_m)
assert frac_g == 1 and frac_m == 0
print(f"bond-bisecting mirror, atoms on right element: graphene {frac_g:.0%}")
print(f"bond-bisecting mirror, atoms on right element: MoS2 {frac_m:.0%}")


def make_twin(opening):
    """Mirror twin with an S row on the line y = 0; grains moved back rigidly."""
    names, xyz = patch(mos2, A_m, tau_m)
    row = abs(xyz[:, 1]) < TOL
    low = xyz[:, 1] < -TOL
    lower = xyz[low] - np.array([0, opening, 0])
    upper = lower * np.array([1, -1, 1])
    return (np.concatenate([names[row], names[low], names[low]]),
            np.concatenate([xyz[row], lower, upper]))


def nearest_index(names, xyz, species, point):
    dist = np.hypot(*(xyz[:, :2] - np.array(point)).T)
    return np.where(names == species, dist, np.inf).argmin()


def neighbours(names, xyz, k, species, cutoff=0.30):
    delta = xyz[names == species] - xyz[k]
    dist = np.linalg.norm(delta, axis=1)
    return delta[(dist < cutoff) & (dist > TOL)]


print("opening per side (nm), Mo-Mo across seam (nm), seam Mo-S (nm), stretch")
for opening in (0.0, 0.02, 0.04, 0.06):
    names, xyz = make_twin(opening)
    s0 = nearest_index(names, xyz, "S", (0, 0))
    m0 = nearest_index(names, xyz, "Mo", (a_m / 2, -d_m / 2 - opening))
    seam = neighbours(names, xyz, s0, "Mo")
    assert len(seam) == 4
    assert len(neighbours(names, xyz, m0, "S")) == 6
    length = np.linalg.norm(seam, axis=1)
    assert np.ptp(length) < TOL
    across = xyz[(names == "Mo") & (xyz[:, 1] > 0)] - xyz[m0]
    mm = np.linalg.norm(across, axis=1).min()
    print(f"  {opening:.2f}  {mm:.4f}  {length[0]:.4f}"
          f"  {100 * (length[0] / bond - 1):.1f} %")
print(f"neighbours at seam: S has {len(seam)} Mo, "
      f"Mo has {len(neighbours(names, xyz, m0, 'S'))} S")
k_bulk = nearest_index(names, xyz, "S", (0, -1.5))
n_bulk = len(neighbours(names, xyz, k_bulk, "Mo"))
assert n_bulk == 3
print(f"neighbours inside a grain: S has {n_bulk} Mo")

# Compare explicit surroundings of a Mo atom deep in each grain.
k_low = nearest_index(names, xyz, "Mo", (0, -1.5))
k_up = nearest_index(names, xyz, "Mo", (0, 1.5))


def surroundings(k, radius=0.70):
    delta = xyz - xyz[k]
    keep = np.linalg.norm(delta, axis=1) < radius
    return names[keep], delta[keep]


def same_surroundings(op):
    n1, r1 = surroundings(k_low)
    n2, r2 = surroundings(k_up)
    return len(n1) == len(n2) and all(
        np.linalg.norm(r2[n2 == n] - op @ r, axis=1).min() < TOL
        for n, r in zip(n1, r1))


assert same_surroundings(R60) and not same_surroundings(np.eye(3))


def marker(delta):
    return np.mean(np.sin(3 * np.arctan2(delta[:, 1], delta[:, 0])))


T_low = marker(neighbours(names, xyz, k_low, "S"))
T_up = marker(neighbours(names, xyz, k_up, "S"))
assert abs(T_low - 1) < TOL and abs(T_up + 1) < TOL
print(f"orientation marker T: lower grain {T_low:+.2f}, upper grain {T_up:+.2f}")
gn, gx = patch(graphene, A_g, np.zeros(3))
T_sites = []
for site in (np.zeros(3), tau_g):
    k = nearest_index(gn, gx, "C", site[:2])
    near = neighbours(gn, gx, k, "C", cutoff=0.18)
    assert len(near) == 3
    T_sites.append(marker(near))
assert abs(sum(T_sites)) < TOL and abs(T_sites[0]) > 0.99
print(f"graphene T on its two sites: {T_sites[0]:+.2f}, {T_sites[1]:+.2f}")

# Neglected effect: the grain is not turned by exactly 60 degrees.
error = 0.5
row_gap = np.sqrt(3) * a_m / 2
L = row_gap / (2 * np.sin(np.radians(error) / 2))
spread = rotation(error / 2) - rotation(-error / 2)
steps = 0
while np.linalg.norm(spread @ np.array([steps * a_m, 0, 0])) < row_gap:
    steps += 1
assert abs(steps * a_m - L) <= a_m
print(f"angle error {error:.1f} deg, lattice-row spacing {row_gap:.4f} nm")
print(f"length for mismatch of one row spacing {L:.1f} nm")

# Neglected effect: thermal in-plane motion of S against Mo, one oscillator.
quantum_eV, mass_Mo, mass_S = 0.048, 95.95, 32.06
mu = mass_Mo * 2 * mass_S / (mass_Mo + 2 * mass_S)
omega = quantum_eV * const.e / const.hbar
print(f"vibration quantum {1000 * quantum_eV:.0f} meV, reduced mass {mu:.1f} u")
for temp in (300, 1000):
    x = quantum_eV * const.e / (const.k * temp)
    level = np.arange(400)
    weight = np.exp(-x * level)
    mean_level = (weight * (level + 0.5)).sum() / weight.sum()
    assert abs(mean_level - 0.5 / np.tanh(x / 2)) < 1e-9
    u2 = 2 * const.hbar / (mu * const.atomic_mass * omega) * mean_level
    rms = np.sqrt(u2) * 1e9
    assert rms < 0.1 * d_m
    print(f"one-mode rms in-plane vibration at {temp} K {rms:.4f} nm = "
          f"{100 * rms / d_m:.1f} % of d")

print("all good")
```

Running it gives:

```
graphene lattice constant 0.246 nm, bond 0.142 nm
MoS2 lattice constant 0.318 nm, S height 0.156 nm
MoS2 in-plane bond d 0.1836 nm, full Mo-S bond 0.2409 nm
graphene rotations (deg): [0, 60, 120, 180, 240, 300]
MoS2 rotations (deg): [0, 120, 240]
graphene mirror lines (deg from zigzag a1): [0, 30, 60, 90, 120, 150]
MoS2 mirror lines (deg from zigzag a1): [30, 90, 150]
rotated a1, a2 in units of (a1, a2): [[0, 1], [-1, 1]]
graphene shift left after rotation about an atom 0.142 nm
best worst-atom mismatch after 60 deg: graphene 0.0000 nm
best worst-atom mismatch after 60 deg: MoS2 0.0918 nm
with Mo sites matched, S sites miss by 0.1836 nm
with S sites matched, Mo sites miss by 0.1836 nm
bond-bisecting mirror, atoms on right element: graphene 100%
bond-bisecting mirror, atoms on right element: MoS2 0%
opening per side (nm), Mo-Mo across seam (nm), seam Mo-S (nm), stretch
  0.00  0.1836  0.2409  0.0 %
  0.02  0.2236  0.2492  3.4 %
  0.04  0.2636  0.2588  7.4 %
  0.06  0.3036  0.2696  11.9 %
neighbours at seam: S has 4 Mo, Mo has 6 S
neighbours inside a grain: S has 3 Mo
orientation marker T: lower grain +1.00, upper grain -1.00
graphene T on its two sites: +1.00, -1.00
angle error 0.5 deg, lattice-row spacing 0.2754 nm
length for mismatch of one row spacing 31.6 nm
vibration quantum 48 meV, reduced mass 38.4 u
one-mode rms in-plane vibration at 300 K 0.0056 nm = 3.0 % of d
one-mode rms in-plane vibration at 1000 K 0.0091 nm = 5.0 % of d
all good
```
